# Kinetic Inductance of a Two-Dimensional Electron Sheet from the Drude Conductivity

**Question.** The conducting channel of a gallium nitride transistor is a thin sheet of electrons. Take the sheet density \(n=1\times10^{13}\ \mathrm{cm^{-2}}\), the in-plane effective mass \(m=0.2\) electron masses, the mobility \(\mu=1500\ \mathrm{cm^2/Vs}\) and the temperature 300 K. A metal gate lies \(d=20\) nm from the sheet.

The algebra uses atomic units, in which \(\hbar\), the electron mass and the elementary charge \(e\) equal 1 and the electron has charge \(-1\). Fields and currents vary as the real part of a complex amplitude times \(e^{-i\omega t}\). Unless a part says otherwise, the band is parabolic and isotropic in the plane, all electrons share one scattering time \(\tau\), and the field \(F\) is weak, uniform and in the plane.

## (a) Impedance of one square

*Find the conductivity \(\sigma(\omega)\) of the sheet. From it, identify the resistance and the series inductance per square.*

**Answer.** The mean electron velocity \(v\) obeys Newton's law with a friction term, in which collisions remove momentum at the rate \(1/\tau\):

\[
m\frac{dv}{dt}=-F-\frac{m v}{\tau}.
\]

For the amplitudes, \(d/dt\) becomes \(-i\omega\), so

\[
-i\omega m v_0=-F_0-\frac{m v_0}{\tau}
\quad\Rightarrow\quad
v_0=-\frac{\tau}{m}\,\frac{F_0}{1-i\omega\tau}.
\]

The current per unit width is charge times density times velocity, \(K_0=-n v_0\). The minus sign of the charge enters twice, once in the force and once in the current, and cancels:

\[
\sigma(\omega)=\frac{K_0}{F_0}=\frac{n\tau}{m}\,\frac{1}{1-i\omega\tau}.
\]

A strip of length \(l\) and width \(w\) has voltage \(F_0l\) and current \(K_0w\). Its impedance is therefore \((l/w)/\sigma\), and for a square, \(l=w\), it is

\[
Z=\frac1\sigma=\frac{m}{n\tau}-i\omega\frac{m}{n}.
\]

An inductor obeys \(V=L\,dI/dt\), which gives the impedance \(-i\omega L\) in this convention. Comparison with \(Z=R-i\omega L\) yields

\[
R=\frac{m}{n\tau},\qquad L=\frac{m}{n},\qquad \frac LR=\tau .
\]

In SI units the force and the current each bring one factor \(e\), so \(L=m/(ne^2)\). In this model \(L\) depends on neither \(\tau\) nor \(\omega\). It expresses the inertia of the electrons: a heavier mass, or fewer electrons to carry the same current, makes the current harder to change.

## (b) Where the energy is stored

*Show that the energy stored in this inductance is kinetic energy of the drift.*

**Answer.** Let every electron's wave vector \(\mathbf k_j\) be shifted by the same vector \(\mathbf p\). The energy of one electron changes by

\[
\frac{|\mathbf k_j+\mathbf p|^2}{2m}-\frac{|\mathbf k_j|^2}{2m}
=\frac{\mathbf k_j\cdot\mathbf p}{m}+\frac{p^2}{2m}.
\]

Before the shift the distribution is isotropic, so the first term sums to zero. The energy gained per unit area is \(np^2/(2m)\). The drift velocity is \(v=p/m\) and the current has size \(K=nv\), hence

\[
\frac{np^2}{2m}=\frac{nmv^2}{2}=\frac12\,\frac mn\,K^2=\frac12LK^2 .
\]

This is the energy of an inductor, per unit area. The argument used the isotropy of the initial distribution but not its width in energy, so it holds for a cold and for a warm sheet.

## (c) The number

*Evaluate \(L\) in picohenries per square.*

**Answer.** In atomic units the density is \(n=2.8003\times10^{-4}\), so

\[
L=\frac{0.2}{2.8003\times10^{-4}}=714.2 .
\]

For the conversion, let \(E_h\) be the atomic unit of energy and \(t_a=\hbar/E_h\) that of time. The units of voltage and current are \(E_h/e\) and \(e/t_a\). Inductance is voltage times time divided by current, so its unit is

\[
\frac{(E_h/e)\,t_a}{e/t_a}=\frac{E_ht_a^2}{e^2}=\frac{\hbar}{e^2}\,t_a=0.09937\ \mathrm{pH}.
\]

Therefore

\[
L=714.2\times0.09937\ \mathrm{pH}\approx 71\ \mathrm{pH\ per\ square}.
\]

The SI formula \(m/(ne^2)\) gives the same value. A strip ten times longer than it is wide has ten squares in series and thus ten times this inductance.

## (d) Inductance against resistance

*Find \(\tau\), \(R\) and the frequency at which the reactance equals the resistance. A student computes \(1/(\omega\,\mathrm{Im}\,\sigma)\) at 1 THz and calls it the inductance of the sheet. What does the student obtain, and why does it differ from (c)?*

**Answer.** In a steady field the drift speed is \(\tau F/m\), and by definition it is \(\mu F\). Hence \(\tau=m\mu\) in atomic units, or \(m\mu/e\) in SI, which gives \(\tau=0.1706\) ps. Since \(R=L/\tau\),

\[
R=\frac{70.97\ \mathrm{pH}}{0.1706\ \mathrm{ps}}\approx 416\ \Omega\ \text{per square}.
\]

The reactance \(\omega L\) equals \(R\) when \(\omega\tau=1\), at \(f=1/(2\pi\tau)=0.93\) THz. At 0.01 THz the reactance is 4.5 Ω, about one hundredth of \(R\), and the sheet acts almost as a plain resistor. At 1 THz it is 446 Ω, slightly more than \(R\).

The student has used a different circuit. An inductor \(L_p\) in parallel with a resistor contributes \(1/(-i\omega L_p)=i/(\omega L_p)\) to the admittance, so \(L_p=1/(\omega\,\mathrm{Im}\,\sigma)\). Multiplying the numerator and denominator of \(\sigma\) by \(1+i\omega\tau\) gives

\[
\mathrm{Im}\,\sigma=\frac nm\,\frac{\omega\tau^2}{1+\omega^2\tau^2}
\quad\Rightarrow\quad
L_p=\frac mn\,\frac{1+\omega^2\tau^2}{\omega^2\tau^2}
=L\left[1+\frac1{(\omega\tau)^2}\right].
\]

At 1 THz, \(\omega\tau=\omega L/R=445.9/416.1=1.072\), and \(L_p\approx133\) pH. This is a correct parallel element, but it is not the constant \(m/n\). It approaches \(m/n\) for \(\omega\tau\gg1\) and grows without limit as \(\omega\to0\). To find the series inductance, one must invert the complex \(\sigma\) first and take the imaginary part afterwards.

As a test, the equation of motion was integrated in time at 0.3, 1 and 3 THz, and the impedance was read from the steady oscillation. The series inductance was 70.97 pH at all three frequencies.

## (e) A band that is not parabolic

*Suppose that the band energy obeys \(E(1+\alpha E)=k^2/(2m)\) with \(\alpha=0.2\) per eV, a rough value. Find the change of \(L\) at zero temperature.*

**Answer.** With two spins, the filled disc of radius \(k_F\) holds \(n=2\pi k_F^2/(2\pi)^2=k_F^2/(2\pi)\) electrons per area. Shift the disc by a small \(p\) along \(x\). To first order in \(p\), the sum of the velocities per area is

\[
n\bar v=\frac{2p}{(2\pi)^2}\int_{\rm disc}\frac{\partial v_x}{\partial k_x}\,d^2k
=\frac{p}{2\pi^2}\int_0^{2\pi}(v_F\cos\theta)\cos\theta\,k_F\,d\theta
=\frac{p\,v_Fk_F}{2\pi}=n\,\frac{v_F}{k_F}\,p .
\]

The second form follows from the divergence theorem, and \(v_F\) is the speed at the edge of the disc. Without collisions \(dp/dt=-F\), and \(K=-n\bar v\), so \(F=[k_F/(nv_F)]\,dK/dt\). The mass in \(L=m/n\) is thus replaced by \(k_F/v_F\).

Differentiating the band equation with respect to \(k\) gives \((1+2\alpha E)v=k/m\), that is, \(k/v=m(1+2\alpha E)\). Moreover,

\[
(1+2\alpha E)^2=1+4\alpha E(1+\alpha E)=1+4\alpha\,\frac{k^2}{2m}.
\]

At \(k=k_F\) the last fraction is \(E_F=k_F^2/(2m)=\pi n/m\), the Fermi energy of the parabolic band, here 0.1197 eV. Hence

\[
\frac{L_\alpha}{m/n}=\sqrt{1+4\alpha E_F}=\sqrt{1+4(0.2)(0.1197)}=1.047 .
\]

At 300 K, with the density held fixed, numerical integration over the thermal distribution gives 1.054, so \(L\) rises to about 75 pH.

## (f) Scattering that depends on energy

*Return to the parabolic band, but let \(\tau\) depend on energy. How does the low-frequency series inductance change?*

**Answer.** Let the occupation \(f\) relax towards its equilibrium value \(f_0(E)\) in the time \(\tau(E)\):

\[
\frac{\partial f}{\partial t}-F\frac{\partial f}{\partial k_x}=-\frac{f-f_0}{\tau}.
\]

To first order in the field, \(\partial f/\partial k_x\) may be replaced by \(v_xf_0'\), where the prime means \(d/dE\). The amplitude of \(f-f_0\) is then

\[
f_1=\frac{\tau F_0v_xf_0'}{1-i\omega\tau}.
\]

The current is \(K_0=-2\int v_xf_1\,d^2k/(2\pi)^2\). Averaged over angle, \(v_x^2\) is \(v^2/2=E/m\), and the density of states is \(m/\pi\). Therefore

\[
\sigma=\frac1\pi\int_0^\infty E(-f_0')\frac{\tau}{1-i\omega\tau}\,dE
=\frac nm\left\langle\frac{\tau}{1-i\omega\tau}\right\rangle .
\]

The brackets denote an average with weight \(E(-f_0')\). The prefactor follows by parts: \(\int E(-f_0')\,dE=\int f_0\,dE=\pi n/m\). If \(\tau\) is constant, the result of (a) returns at any temperature.

For small \(\omega\), expansion to first order gives

\[
\frac1\sigma\approx\frac mn\,\frac{1}{\langle\tau\rangle+i\omega\langle\tau^2\rangle}
\approx\frac mn\left[\frac1{\langle\tau\rangle}-i\omega\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}\right],
\qquad
L_{\rm low}=\frac mn\,\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.
\]

Since a variance cannot be negative, this is never less than \(m/n\). For \(\tau\) proportional to \(E\), with the steady-field mobility held at its given value, the factor is 1.10 at 300 K, or about 78 pH. At 1 THz it has fallen to 1.05. At high frequency \(\tau/(1-i\omega\tau)\to i/\omega\), the scattering time drops out, and \(L\) returns to \(m/n\).

## (g) Magnetic field, strong drive and the real channel

*Compare \(L\) with the magnetic inductance when the gate carries the return current. Estimate the field at which a constant mobility becomes doubtful. How well does 71 pH describe a real channel?*

**Answer.** For a strip much wider than \(d\), the field between the two opposite currents is \(\mu_0K\) in SI units. The flux through a length \(l\) is \(\mu_0Kld\). Dividing by the current \(Kw\) gives \(\mu_0d\) per square, which is 0.025 pH, or \(3.5\times10^{-4}\) of the kinetic value. This counts only the flux in the gap and treats the gate as a perfect conductor. In a real metal the field also enters the gate, which can add more inductance than the gap itself. For a gate film a few hundred nanometres thick or less, the magnetic part still stays far below the kinetic one.

For the strong-field estimate, compare the drift with the Fermi speed of the parabolic band, \(4.6\times10^7\) cm/s. At constant mobility the drift reaches one tenth of it at

\[
F=\frac{4.59\times10^6\ \mathrm{cm/s}}{1500\ \mathrm{cm^2/Vs}}\approx0.003\ \mathrm{MV/cm}.
\]

The field then heats each electron at the rate of force times drift speed, 0.014 eV/ps. If the electrons needed 1 ps to pass on this energy, each would hold an excess of about half of \(k_BT=0.026\) eV. A constant mobility is then doubtful near this field; faster energy loss would move the limit to higher fields. The inertial term \(m/n\) of the parabolic band remains, but \(\tau\) then varies with the drive, and the simple impedance of (a) fails. Breakdown of gallium nitride, at roughly a few MV/cm, is far away.

The density, mass and mobility chosen here are typical of gallium nitride channels at room temperature. The departure of the band from a parabola raises \(L\) by about 5 per cent for the assumed \(\alpha\). Real channels also break the assumption of a single \(\tau\). Scattering by polar optical phonons is important at room temperature and exchanges energy with the lattice, so the 10 per cent found in (f) belongs to the assumed \(\tau\propto E\) and is neither a prediction nor an upper limit. Any change of the mass by coupling to phonons, beyond the chosen \(m\), is left out. The result also requires a uniform current. If charge collects along the channel, its capacitance to the gate must be added to the circuit. For a channel of length \(l\) with one end joined to the gate, expanding the impedance of this line at low frequency shows that a capacitance \(C\) per area lowers the apparent series inductance per square from \(L\) to \(L-CR^2l^2/3\). With the gate at 20 nm and a relative permittivity of about 9, the loss is about 30 per cent at \(l=0.3\) micrometres, and beyond about 0.56 micrometres the low-frequency reactance is capacitive. At 1 THz, where the reactance is comparable to the resistance, the whole impedance changes strongly at a length of a few tenths of a micrometre. In the other direction, a channel not much longer than the mean free path, about 80 nm, cannot be described by a local conductivity. With these reservations, 71 pH per square is the value of the simple model, and the corrections in (e) and (f), for the \(\alpha\) and \(\tau(E)\) assumed there, each raise it by several picohenries at low frequency. The computed values are collected in the numerical output below.

## Numbers as computed

```
Sheet density: 1.0e+13 cm^-2
Sheet density, atomic units: 2.8003e-04
Effective mass: 0.20 electron masses
Mobility (rough): 1500 cm^2/Vs
Temperature: 300 K
Gate distance: 20 nm
Non-parabolicity alpha (rough): 0.20 per eV
Atomic unit of inductance: 0.09937 pH
Kinetic inductance, atomic units: 714.21 per square
Kinetic inductance: 70.97 pH per square
Kinetic inductance, SI formula: 70.97 pH per square
Series L from motion at 0.3 THz: 70.97 pH
Series L from motion at 1.0 THz: 70.97 pH
Series L from motion at 3.0 THz: 70.97 pH
Scattering time: 0.1706 ps
Sheet resistance: 416.1 ohm per square
Frequency where reactance equals R: 0.933 THz
Reactance size at 0.01 THz: 4.46 ohm per square
Reactance size at 1.00 THz: 445.94 ohm per square
Parallel-circuit L at 1 THz: 132.8 pH per square
Fermi energy, parabolic, 0 K: 0.1197 eV
Thermal energy kT: 0.0259 eV
L ratio, non-parabolic band, 0 K: 1.0468
L ratio, non-parabolic band, 300 K: 1.0538
L ratio, tau proportional to E, low frequency: 1.1024
L ratio, tau proportional to E, 1 THz: 1.0502
Magnetic inductance with gate: 0.0251 pH per square
Magnetic/kinetic inductance: 3.54e-04
Fermi speed: 4.588e+07 cm/s
Field for drift of 0.1 Fermi speed: 0.00306 MV/cm
Heating per electron at that field: 0.0140 eV/ps
```
